# The Breit-Pauli interaction from one-photon exchange, applied to positronium: test program

```python
# Breit-Pauli interaction from one-photon exchange (atomic units, c = 1/alpha).
# Particles: masses m1, m2, charge product k = q1 q2, r = r1 - r2, s = sigma/2,
# q = p1' - p1 = p2 - p2', w = energy transfer, spinors with u^dagger u = 1.
# Under test: to order 1/c^2 the exact amplitude is the Fourier transform of k/r plus
#  oo  = -k/(2 m1 m2 c^2 r) [p1.p2 + (n.p1)(n.p2)],  n = r/|r|
#  dar = -(pi k/2c^2)(1/m1^2 + 1/m2^2) delta(r)
#  so  = -(k/2c^2 r^3)[s1.(r x p1)/m1^2 - s2.(r x p2)/m2^2]
#  soo = -(k/m1 m2 c^2 r^3)[s2.(r x p1) - s1.(r x p2)]
#  ss  = (k/m1 m2 c^2)[(s1.s2 - 3 s1.n s2.n)/r^3 - (8 pi/3) s1.s2 delta(r)]
# Example: order alpha^2 hartree level shifts of positronium.
import numpy as np, sympy as sp, mpmath as mp
from fractions import Fraction
from scipy.optimize import brentq, root
from scipy.constants import physical_constants as pc, alpha

sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
I2, I4, Z2 = np.eye(2), np.eye(4), np.zeros((2, 2))
S1 = np.array([np.kron(s, I2) for s in sig])
S2 = np.array([np.kron(I2, s) for s in sig])
S1S2 = sum(S1[a] @ S2[a] for a in range(3))
gam = [np.block([[I2, Z2], [Z2, -I2]]).astype(complex)]
gam += [np.block([[Z2, s], [-s, Z2]]) for s in sig]
dot = lambda v, S: np.einsum('na,aij->nij', v, S)
col = lambda x: x[:, None, None]
norm = np.linalg.norm

def kinetic(p, m, c):
    return p @ p * c**2 / (np.sqrt(p @ p * c**2 + m**2 * c**4) + m * c**2)

def spinor(p, m, c):
    E = m * c**2 + kinetic(p, m, c)
    low = c * np.einsum('a,aij->ij', p, sig) / (E + m * c**2)
    return np.sqrt((E + m * c**2) / (2 * E)) * np.vstack([I2, low])

def current(p, q, m, c, g):
    """Exact ubar' Gamma^mu u (2x2 spin matrices) with a Pauli term for g != 2."""
    w = kinetic(p + q, m, c) - kinetic(p, m, c)
    qs = gam[0] * w / c - sum(q[a] * gam[a + 1] for a in range(3))
    u, ub = spinor(p, m, c), spinor(p + q, m, c).conj().T @ gam[0]
    J = []
    for mu in range(4):
        pauli = -(gam[mu] @ qs - qs @ gam[mu]) / (4 * m * c)
        tot = 2 * m * c + (2 * kinetic(p, m, c) + w) / c if mu == 0 else (2 * p + q)[mu - 1]
        gordon = ub @ (gam[mu] - pauli - tot / (2 * m * c) * I4) @ u
        assert norm(gordon) < 1e-12          # fixes sign and size of the Pauli term
        J.append(ub @ (gam[mu] + (g / 2 - 1) * pauli) @ u)
    return J, w

def exact(p1, p2, q, m1, m2, k, c, g1=2, g2=2, gauge='feynman', static=False):
    J1, w = current(p1, q, m1, c, g1)
    J2, _ = current(p2, -q, m2, c, g2)
    den = q @ q - (0 if static else w**2 / c**2)
    rr = np.kron(J1[0], J2[0])
    jj = sum(np.kron(J1[a], J2[a]) for a in (1, 2, 3))
    if gauge == 'feynman':
        return 4 * np.pi * k * (rr - jj) / den
    l1 = sum(q[a] * J1[a + 1] for a in range(3))
    l2 = sum(q[a] * J2[a + 1] for a in range(3))
    return 4 * np.pi * k * (rr / (q @ q) - (jj - np.kron(l1, l2) / (q @ q)) / den)

def breit_q(p1, p2, q, m1, m2, k, c, g1=2, g2=2):
    q = np.atleast_2d(q)
    q2 = (q * q).sum(1)
    f = col(4 * np.pi * k / q2)
    x1, x2 = np.cross(q, p1), np.cross(q, p2)
    return {
        'coul': f * I4,
        'oo': -f * col(p1 @ p2 - (q @ p1) * (q @ p2) / q2) * I4 / (m1 * m2 * c**2),
        'dar': -f * col(q2) * ((g1 - 1) / m1**2 + (g2 - 1) / m2**2) * I4 / (8 * c**2),
        'so': 1j * f * ((g1 - 1) * dot(x1, S1) / m1**2 - (g2 - 1) * dot(x2, S2) / m2**2) / (4 * c**2),
        'soo': 1j * f * (g2 * dot(x1, S2) - g1 * dot(x2, S1)) / (4 * m1 * m2 * c**2),
        'ss': -f * g1 * g2 * (col(q2) * S1S2 - dot(q, S1) @ dot(q, S2)) / (16 * m1 * m2 * c**2)}

def breit_r(p1, p2, x, m1, m2, k, c):
    r = norm(x, axis=1)
    n = x / r[:, None]
    s1, s2, ss = S1 / 2, S2 / 2, S1S2 / 4
    l1, l2, r3 = np.cross(x, p1), np.cross(x, p2), col(r**-3)
    regular = {
        'coul': col(k / r) * I4,
        'oo': -k * col((p1 @ p2 + (n @ p1) * (n @ p2)) / r) * I4 / (2 * m1 * m2 * c**2),
        'dar': col(0 * r) * I4,
        'so': -k * r3 * (dot(l1, s1) / m1**2 - dot(l2, s2) / m2**2) / (2 * c**2),
        'soo': -k * r3 * (dot(l1, s2) - dot(l2, s1)) / (m1 * m2 * c**2),
        'ss': k * r3 * (ss - 3 * dot(n, s1) @ dot(n, s2)) / (m1 * m2 * c**2)}
    delta = {'dar': -np.pi * k * (1 / m1**2 + 1 / m2**2) * I4 / (2 * c**2),
             'ss': -8 * np.pi * k * ss / (3 * m1 * m2 * c**2)}
    return regular, delta

# ---- exact amplitude against the expansion, in a frame with w != 0
m1, m2, k = 1.0, 2.5, -1.0
p1, p2 = np.array([0.7, -0.4, 0.5]), np.array([-0.6, 0.9, 1.1])
nq = np.array([-0.8, 0.3, 0.52]); nq /= norm(nq)
def on_shell(c):
    f = lambda t: (kinetic(p1 + t * nq, m1, c) + kinetic(p2 - t * nq, m2, c)
                   - kinetic(p1, m1, c) - kinetic(p2, m2, c))
    return brentq(f, 0.4, 4.0, xtol=1e-15) * nq
print("test kinematics (a.u.): m1, m2, k =", m1, m2, k)
print("p1, p2 (a.u.) =", p1, p2)
for g1, g2 in ((2, 2), (3, 2.6)):
    res = []
    for c in (100.0, 200.0):
        q = on_shell(c)
        UF = exact(p1, p2, q, m1, m2, k, c, g1, g2)
        assert norm(UF - exact(p1, p2, q, m1, m2, k, c, g1, g2, 'coulomb')) < 1e-12
        T = {key: v[0] for key, v in breit_q(p1, p2, q, m1, m2, k, c, g1, g2).items()}
        full = sum(T.values())
        res.append(norm(UF - full))
    assert 15 < res[0] / res[1] < 17
    for key in T:
        assert norm(UF - full + T[key]) > 50 * res[1]
    assert norm(UF - full + T['soo'] / 2) > 50 * res[1]
    print(f"g={g1},{g2}: residual c=100 {res[0]:.3e}, c=200 {res[1]:.3e} a.u., ratio {res[0]/res[1]:.2f}")
w = current(p1, q, m1, c, 2)[1]
assert abs(w) > 0.1
print(f"c=200: |q| = {norm(q):.4f} a.u., w = {w:.4f} hartree")
qo = np.array([0.3, 0.8, -0.5])
off = {}
for gauge in ('coulomb', 'feynman'):
    rs = [norm(exact(p1, p2, qo, m1, m2, k, c, gauge=gauge, static=True)
               - sum(breit_q(p1, p2, qo, m1, m2, k, c).values())[0]) for c in (100.0, 200.0)]
    off[gauge] = rs[0] / rs[1]
assert 15 < off['coulomb'] < 17 and 3.8 < off['feynman'] < 4.2
print(f"off shell, w dropped: ratio Coulomb {off['coulomb']:.2f}, Feynman {off['feynman']:.2f}")

# ---- own-orbit and other-orbit coefficients read off the exact amplitude
c = 1000.0; q = on_shell(c)
for g in (1, 2, 3):
    U = exact(p1, p2, q, m1, m2, k, c, g, 2) * (q @ q) * c**2 / (4 * np.pi * k)
    vec = np.array([np.trace(S1[a] @ U).imag / 4 for a in range(3)])
    basis = np.array([np.cross(q, p1), np.cross(q, p2)]).T
    A, B = np.linalg.lstsq(basis, vec, rcond=None)[0]
    own, other = 4 * m1**2 * A, -4 * m1 * m2 * B
    assert norm(basis @ [A, B] - vec) < 1e-4
    assert abs(own - (g - 1)) < 1e-4 and abs(other - g) < 1e-4
    assert abs(other - own - 1) < 1e-4       # g-independent remainder at equal velocities
    print(f"g={g}: own {abs(own):.4f}, other {other:.4f}, other-own {other-own:.4f} (pure numbers)")

# ---- Fourier transforms: pair both sides with a displaced Gaussian
xr, wr = np.polynomial.legendre.leggauss(60); xr, wr = 4.5 * (xr + 1), 4.5 * wr
ct, wt = np.polynomial.legendre.leggauss(24); ph = 2 * np.pi * np.arange(24) / 24
st = np.sqrt(1 - ct**2)
dirs = np.stack([np.outer(st, np.cos(ph)), np.outer(st, np.sin(ph)),
                 np.outer(ct, np.ones(24))], -1).reshape(-1, 3)
wang = np.repeat(wt, 24) * 2 * np.pi / 24
pts = (xr[:, None, None] * dirs).reshape(-1, 3)
wts = np.outer(wr * xr**2, wang).ravel()
b = np.array([0.4, -0.3, 0.5])
phi_r = np.exp(-((pts - b)**2).sum(1) / 2)
phi_q = (2 * np.pi)**-1.5 * np.exp(1j * pts @ b - (pts**2).sum(1) / 2)
Tq = breit_q(p1, p2, pts, m1, m2, k, 1.0)
reg, dl = breit_r(p1, p2, pts, m1, m2, k, 1.0)
worst = 0
for key in Tq:
    lhs = np.einsum('n,nij->ij', wts * phi_q, Tq[key])
    rhs = np.einsum('n,nij->ij', wts * phi_r, reg[key]) + dl.get(key, 0) * np.exp(-b @ b / 2)
    assert norm(lhs) > 0.05 and norm(lhs - rhs) < 1e-8 * norm(lhs)
    worst = max(worst, norm(lhs - rhs) / norm(lhs))
print(f"Fourier pairing, worst relative error {worst:.0e}")
X = sp.symbols('x y z', real=True); R = sp.sqrt(sum(v**2 for v in X))
for j in range(3):
    div = sum(sp.diff(int(i == j) / R + X[i] * X[j] / R**3, X[i]) for i in range(3))
    assert sp.simplify(div) == 0

# ---- classical circular orbit: Lienard-Wiechert force against Breit and Gaunt Hamiltonians
ma, mb = 1.0, 3.0; mu = ma * mb / (ma + mb); om = mu**-0.5
def radial_force(Ra, Rb, c):
    t = 0.0
    for _ in range(60):
        e = np.array([np.cos(om * t), -np.sin(om * t), 0.0])
        d = np.array([Ra, 0, 0]) + Rb * e
        t = norm(d) / c
    D = norm(d); n = d / D
    be = -Rb * om * np.array([-e[1], e[0], 0.0]) / c
    bd = Rb * om**2 * e / c
    ka = 1 - n @ be
    E = (n - be) * (1 - be @ be) / (ka**3 * D**2) + np.cross(n, np.cross(n - be, bd)) / (c * ka**3 * D)
    return -(E + np.cross([0, om * Ra / c, 0], np.cross(n, E)))[0]
def solve(f, x0):
    s = root(f, x0, tol=1e-13).x
    assert norm(f(s)) < 1e-11
    return s
def r_fields(c):
    eq = lambda m, Ra, Rb: m * om**2 * Ra / np.sqrt(1 - (om * Ra / c)**2) + radial_force(Ra, Rb, c)
    return solve(lambda x: [eq(ma, x[0], x[1]), eq(mb, x[1], x[0])], [0.75, 0.25]).sum()
def r_hamilton(c, eta):
    kp, ep = (ma**-3 + mb**-3) / (8 * c**2), eta / (ma * mb * c**2)
    f = lambda x: [-x[1]**2 / (mu * x[0]**3) + 4 * kp * x[1]**4 / x[0]**5 + x[0]**-2 + 3 * ep * x[1]**2 / x[0]**4,
                   x[1] / (mu * x[0]**2) - 4 * kp * x[1]**3 / x[0]**4 - 2 * ep * x[1] / x[0]**3 - om]
    return solve(f, [1.0, mu**0.5])[0]
eb = [abs(r_hamilton(c, 0.5) - r_fields(c)) for c in (30.0, 60.0)]
eg = [abs(r_hamilton(c, 1.0) - r_fields(c)) for c in (30.0, 60.0)]
assert eb[1] < eb[0] / 10 and eb[1] < 20 / 60**4 and eg[1] * 60**2 > 0.03 and 3.5 < eg[0] / eg[1] < 4.5
print(f"orbit m={ma},{mb}, k=-1, omega={om:.4f} a.u.; separation error (bohr), c=30, 60:")
print(f"  Breit {eb[0]:.2e} {eb[1]:.2e}; Gaunt {eg[0]:.2e} {eg[1]:.2e}")

# ---- bound states, k = -1, centre of mass, energies times c^2; w1, w2 inverse masses
r = sp.symbols('r', positive=True)
def radial(n, l, mu):
    be = mu / n
    integ = lambda f: sum(cf * sp.factorial(e[0]) / (2 * be)**(e[0] + 1)
                          for e, cf in sp.Poly(sp.expand(f), r).terms())
    D = lambda f: sp.diff(f, r) - be * f
    P = sp.expand(r**l * sp.assoc_laguerre(n - l - 1, 2 * l + 1, 2 * be * r))
    lap = sp.expand(D(D(P)) + 2 * D(P) / r - l * (l + 1) * P / r**2)
    assert sp.expand(-lap / (2 * mu) - P / r + mu / (2 * n**2) * P) == 0
    N = integ(P**2 * r**2)
    o = dict(p4=integ(lap**2 * r**2) / N, r2=integ(P**2) / N, rp2=-integ(P * lap * r) / N,
             oo=integ(2 * D(P)**2 * r + l * (l + 1) * P**2 / r) / N,
             r3=integ(P**2 / r) / N if l else sp.Integer(0), pid=P.subs(r, 0)**2 / (4 * N))
    h = l + sp.Rational(1, 2)
    assert o['p4'] == mu**4 * (4 * n / h - 3) / n**4 and o['r2'] == mu**2 / (n**3 * h)
    assert o['pid'] == (0 if l else mu**3 / n**3)
    assert l == 0 or o['r3'] == mu**3 / (n**3 * l * h * (l + 1))
    assert -(o['rp2'] - o['pid']) + o['oo'] / 2 == -mu * o['r2'] / 2   # Gaunt minus Breit
    return o
eps = np.array([[[float(sp.LeviCivita(a, i, j)) for j in range(3)] for i in range(3)] for a in range(3)])
def terms(n, l, w1, w2):
    o = {key: float(v) for key, v in radial(n, l, 1 / (w1 + w2)).items()}
    w1, w2 = float(w1), float(w2)
    fun = np.sqrt(3 / (4 * np.pi)) * dirs if l else np.full((len(dirs), 1), (4 * np.pi)**-0.5)
    d = fun.shape[1]
    L = -1j * eps if l else np.zeros((3, 1, 1))
    nn = np.einsum('n,ni,na,nb,nj->abij', wang, fun, dirs, dirs, fun)
    one, ss = np.eye(4 * d), np.kron(np.eye(d), S1S2 / 4)
    Ls1, Ls2 = (sum(np.kron(L[a], S[a] / 2) for a in range(3)) for S in (S1, S2))
    S12 = 3 * sum(np.kron(nn[a, e], S1[a] @ S2[e]) for a in range(3) for e in range(3)) - 4 * ss
    T = dict(p4=-o['p4'] * (w1**3 + w2**3) / 8 * one, oo=-w1 * w2 * o['oo'] / 2 * one,
             dar=o['pid'] * (w1**2 + w2**2) / 2 * one,
             so=o['r3'] * (w1**2 * Ls1 + w2**2 * Ls2) / 2, soo=o['r3'] * w1 * w2 * (Ls1 + Ls2),
             ten=o['r3'] * w1 * w2 * S12 / 4, con=8 / 3 * o['pid'] * w1 * w2 * ss)
    J = [np.kron(L[a], I4) + np.kron(np.eye(d), (S1[a] + S2[a]) / 2) for a in range(3)]
    return T, sum(x @ x for x in J), 1.5 * one + 2 * ss, S12
mp.mp.dps = 40
def dirac(n, kap, c=mp.mpf(10)**5):
    nu = n - kap + mp.sqrt(kap**2 - 1 / c**2)
    return float((c**2 / mp.sqrt(1 + 1 / (c * nu)**2) - c**2 + mp.mpf(1) / (2 * n**2)) * c**2)
for n, l in ((1, 0), (2, 0), (2, 1), (3, 1)):
    T = terms(n, l, sp.Integer(1), sp.Integer(0))[0]
    ev = np.linalg.eigvalsh(sum(T.values()))
    want = [dirac(n, 1)] * 4 + ([dirac(n, 2)] * 8 if l else [])
    assert np.allclose(ev, want, atol=1e-9)
    bad = np.linalg.eigvalsh(sum(T.values()) + (T['so'] if l else -T['dar']))
    assert np.abs(bad - want).max() > 1e-3
    print(f"m2->inf n={n} l={l}: Breit-Pauli {ev[0]:.6f} {ev[-1]:.6f},"
          f" Dirac {want[0]:.6f} {want[-1]:.6f} (alpha^2 Eh)")

# ---- positronium
Eh = pc['Hartree energy in eV'][0]; unit = alpha**2 * Eh
fr = lambda x: str(Fraction(float(x)).limit_denominator(20000))
print(f"1/alpha = {1/alpha:.6f}, Eh = {Eh:.6f} eV, alpha^2 Eh = {unit:.6e} eV")
print(f"positronium Bohr radius = {2*pc['Bohr radius'][0]*1e10:.5f} angstrom")
print(f"Bohr levels: n=1 {-Eh/4:.5f} eV, n=2 {-Eh/16:.5f} eV")
tot, alt = {}, {}
for n, l in ((2, 1), (1, 0)):
    o = radial(n, l, sp.Rational(1, 2))
    print(f"n={n} l={l} (a.u.): <p^4>={o['p4']} <p(1+nn)p/r>={o['oo']} <r^-3>={o['r3'] if l else '-'}"
          f" <r^-2>={o['r2']} pi|psi(0)|^2={o['pid']}")
    print(f"  Gaunt minus Breit orbit term = {o['oo']/2 - o['rp2'] + o['pid']} alpha^2 Eh")
    T, J2, SS, S12 = terms(n, l, sp.Integer(1), sp.Integer(1))
    H = sum(T.values())
    assert norm(H @ J2 - J2 @ H) < 1e-12 and norm(H @ SS - SS @ H) < 1e-12
    assert norm(T['soo'] - 2 * T['so']) < 1e-14
    V = np.linalg.eigh(J2 + np.pi * SS)[1].T
    for v in V:
        ex = lambda M: (v.conj() @ M @ v).real
        J, S = round((np.sqrt(1 + 4 * ex(J2)) - 1) / 2), round(ex(SS) / 2)
        assert norm(H @ v - ex(H) * v) < 1e-12
        name = f"{n} {2*S+1}{'SP'[l]}{J}"
        if name in tot:
            continue
        tot[name], alt[name] = ex(H), ex(H - T['soo'] / 2)
        if l and S:
            s12 = {l + 1: -2 * l / (2 * l + 3), l: 2, l - 1: -2 * (l + 1) / (2 * l - 1)}[J]
            ls = (J * (J + 1) - l * (l + 1) - 2) / 2
            assert abs(ex(S12) - s12) < 1e-12
            assert abs(ex(T['so'] + T['soo'] + T['ten']) - float(o['r3']) * (1.5 * ls + s12 / 4)) < 1e-13
            print(f"{name}: L.S = {fr(ls)}, S12 = {fr(ex(S12))}")
        print(f"{name} (alpha^2 Eh): " + " ".join(f"{key}={fr(ex(M))}" for key, M in T.items()))
        note = " (exchange only)" if (S and not l) else ""
        print(f"  total {fr(ex(H))} alpha^2 Eh = {ex(H)*unit:.4e} eV{note}")
for hi, lo in (("2 3P2", "2 3P1"), ("2 3P1", "2 3P0"), ("2 3P2", "2 1P1")):
    d, a = tot[hi] - tot[lo], alt[hi] - alt[lo]
    print(f"{hi} - {lo}: {fr(d)} alpha^2 Eh = {d*unit:.4e} eV; factor 1 gives {a*unit:.4e} eV")
d = tot["1 3S1"] - tot["1 1S0"]
assert abs(d - 8 / 3 * float(radial(1, 0, sp.Rational(1, 2))['pid'])) < 1e-13
print(f"1S triplet-singlet, exchange part: {fr(d)} alpha^2 Eh = {d*unit:.4e} eV")
print("all assertions hold")
```

It prints:

```
test kinematics (a.u.): m1, m2, k = 1.0 2.5 -1.0
p1, p2 (a.u.) = [ 0.7 -0.4  0.5] [-0.6  0.9  1.1]
g=2,2: residual c=100 6.725e-08, c=200 4.204e-09 a.u., ratio 16.00
g=3,2.6: residual c=100 1.112e-07, c=200 6.948e-09 a.u., ratio 16.00
c=200: |q| = 1.3552 a.u., w = 0.3492 hartree
off shell, w dropped: ratio Coulomb 16.00, Feynman 4.00
g=1: own 0.0000, other 1.0000, other-own 1.0000 (pure numbers)
g=2: own 1.0000, other 2.0000, other-own 1.0000 (pure numbers)
g=3: own 2.0000, other 3.0000, other-own 1.0000 (pure numbers)
Fourier pairing, worst relative error 6e-14
orbit m=1.0,3.0, k=-1, omega=1.1547 a.u.; separation error (bohr), c=30, 60:
  Breit 2.94e-07 1.84e-08; Gaunt 4.66e-05 1.16e-05
m2->inf n=1 l=0: Breit-Pauli -0.125000 -0.125000, Dirac -0.125000 -0.125000 (alpha^2 Eh)
m2->inf n=2 l=0: Breit-Pauli -0.039062 -0.039062, Dirac -0.039063 -0.039063 (alpha^2 Eh)
m2->inf n=2 l=1: Breit-Pauli -0.039063 -0.007812, Dirac -0.039063 -0.007813 (alpha^2 Eh)
m2->inf n=3 l=1: Breit-Pauli -0.013889 -0.004630, Dirac -0.013889 -0.004630 (alpha^2 Eh)
1/alpha = 137.035999, Eh = 27.211386 eV, alpha^2 Eh = 1.449043e-03 eV
positronium Bohr radius = 1.05835 angstrom
Bohr levels: n=1 -6.80285 eV, n=2 -1.70071 eV
n=2 l=1 (a.u.): <p^4>=7/768 <p(1+nn)p/r>=1/64 <r^-3>=1/192 <r^-2>=1/48 pi|psi(0)|^2=0
  Gaunt minus Breit orbit term = -1/192 alpha^2 Eh
2 1P1 (alpha^2 Eh): p4=-7/3072 oo=-1/128 dar=0 so=0 soo=0 ten=0 con=0
  total -31/3072 alpha^2 Eh = -1.4623e-05 eV
2 3P0: L.S = -2, S12 = -4
2 3P0 (alpha^2 Eh): p4=-7/3072 oo=-1/128 dar=0 so=-1/192 soo=-1/96 ten=-1/192 con=0
  total -95/3072 alpha^2 Eh = -4.4811e-05 eV
2 3P1: L.S = -1, S12 = 2
2 3P1 (alpha^2 Eh): p4=-7/3072 oo=-1/128 dar=0 so=-1/384 soo=-1/192 ten=1/384 con=0
  total -47/3072 alpha^2 Eh = -2.2170e-05 eV
2 3P2: L.S = 1, S12 = -2/5
2 3P2 (alpha^2 Eh): p4=-7/3072 oo=-1/128 dar=0 so=1/384 soo=1/192 ten=-1/1920 con=0
  total -43/15360 alpha^2 Eh = -4.0566e-06 eV
n=1 l=0 (a.u.): <p^4>=5/16 <p(1+nn)p/r>=1/4 <r^-3>=- <r^-2>=1/2 pi|psi(0)|^2=1/8
  Gaunt minus Breit orbit term = -1/8 alpha^2 Eh
1 1S0 (alpha^2 Eh): p4=-5/64 oo=-1/8 dar=1/8 so=0 soo=0 ten=0 con=-1/4
  total -21/64 alpha^2 Eh = -4.7547e-04 eV
1 3S1 (alpha^2 Eh): p4=-5/64 oo=-1/8 dar=1/8 so=0 soo=0 ten=0 con=1/12
  total 1/192 alpha^2 Eh = 7.5471e-06 eV (exchange only)
2 3P2 - 2 3P1: 1/80 alpha^2 Eh = 1.8113e-05 eV; factor 1 gives 1.0566e-05 eV
2 3P1 - 2 3P0: 1/64 alpha^2 Eh = 2.2641e-05 eV; factor 1 gives 1.8868e-05 eV
2 3P2 - 2 1P1: 7/960 alpha^2 Eh = 1.0566e-05 eV; factor 1 gives 6.7924e-06 eV
1S triplet-singlet, exchange part: 1/3 alpha^2 Eh = 4.8301e-04 eV
all assertions hold
```
